\section*{Logarithmic Growth of Discommensuration Spacing near an Incommensurate Lock-in Transition}

\section{Choosing the cell length}

A simulation of a modulated ferroelectric just above its lock-in temperature needs a cell length before it can start. The phase of the order parameter is then nearly constant over wide domains and changes in narrow steps, called discommensurations or walls. If neighbouring walls are a distance $L$ apart and each advances the phase by $2\pi/p$, a periodic cell for the two-component order parameter must hold a multiple of $p$ walls. Its shortest length is $pL$. A cell chosen without regard to $L$ imposes its own spacing. The result below gives $L$ at each temperature, and shows where the ideal law should no longer be used.

\section{Model and exact spacing}

Let the amplitude be fixed and let the phase $\phi$ vary along $x$. The free energy density is
\begin{equation}
f=\frac{\kappa}{2}(\phi'-q_0)^2+V(1-\cos p\phi),\qquad \kappa,V,q_0>0 .
\label{eq:f}
\end{equation}
The first term favours the gradient $q_0$; the second favours $p$ locked phases. This is a mean-field model, and wall energies are per unit area. Define
\begin{equation}
\xi=\frac1p\sqrt{\frac{\kappa}{V}},\quad q_c=\frac{4}{\pi p\xi},\quad t=\frac{q_0}{q_c}-1,\quad \ell=\frac L\xi .
\label{eq:def}
\end{equation}
Thus $\kappa=Vp^2\xi^2$.

Variation of (\ref{eq:f}) gives $\kappa\phi''=pV\sin p\phi$. The constant $q_0$ drops out of this equation, but it still decides how many walls are present. Multiplication by $\phi'$ and integration give
\begin{equation}
\frac{\kappa}{2}\phi'^2=V(1-\cos p\phi)+e .
\label{eq:first}
\end{equation}
For the phase to pass through a locked value, where the cosine term vanishes, $e$ cannot be negative. Put $\theta=p\phi/2$ and $k^{-2}=1+e/(2V)$. Since $1-\cos p\phi=2\sin^2\theta$,
\begin{equation}
\phi'=\frac{2}{p\xi k}\sqrt{1-k^2\cos^2\theta}.
\end{equation}
One wall takes $\theta$ from $0$ to $\pi$. With $K$ and $E$ the complete elliptic integrals of modulus $k$,
\begin{align}
L&=\int\frac{d\phi}{\phi'}=k\xi\int_0^\pi\frac{d\theta}{\sqrt{1-k^2\cos^2\theta}}=2k\xi K(k),\label{eq:L}\\
J&\equiv\kappa\int\phi'\,d\phi=\frac{4\kappa}{p^2\xi k}\int_0^\pi\!\sqrt{1-k^2\cos^2\theta}\,d\theta=8V\xi\frac{E(k)}k .
\end{align}

By (\ref{eq:first}), the gradient and locking energies add to $\kappa\phi'^2-e$, whose integral over one cell is $J-eL$. The cross term in (\ref{eq:f}) contributes $-J_0$, where
\begin{equation}
J_0=\frac{2\pi\kappa q_0}{p}=8V\xi(1+t).
\end{equation}
The mean energy density is therefore
\begin{equation}
\bar f=\frac{J-J_0}{L}-e+\frac{\kappa q_0^2}{2}.
\end{equation}
At fixed $\phi$, equation (\ref{eq:first}) gives $d(\kappa\phi')/de=1/\phi'$, so $dJ/de=L$. A larger $e$ means a larger gradient, so $dL/de<0$. Hence
\begin{equation}
\frac{d\bar f}{de}=1-\frac{J-J_0}{L^2}\frac{dL}{de}-1
=\frac{J-J_0}{L^2}\left|\frac{dL}{de}\right| .
\end{equation}
$J$ rises with $e$ from $J(0)=8V\xi$. For $t\le0$, $\bar f$ also rises, and the minimum lies at $e\to0$, $L\to\infty$: the locked state. For $t>0$, the derivative changes once from negative to positive, at $J=J_0$. The ground state then obeys
\begin{equation}
\boxed{\;\frac{E(k)}k=1+t,\qquad \ell=2kK(k)\;}
\label{eq:exact}
\end{equation}
and its energy density is lower than that of the locked state by $e$. A profile without net phase advance cannot do better than the locked state, because the cross term averages to zero and the other terms are non-negative. Advance in the opposite direction makes the cross term positive.

A direct minimization supports (\ref{eq:exact}). The profile was found by finite differences, without elliptic functions, and the energy was then minimized over spacing. At $t=0.01$ both routes give $\ell=8.205$.

\section{The logarithm and its cause}

Close to the transition $e$ is small. Let $k'^2=1-k^2$. The integrand of $K$ is $(k'^2+k^2\sin^2\theta)^{-1/2}$. Split its range at an angle $\eta$ with $k'\ll\eta\ll1$. The inner part gives $\ln(2\eta/k')$; the outer part, the integral of $1/\sin\theta$, gives $\ln(2/\eta)$. Thus $K\simeq\ln(4/k')$. Also $e=2Vk'^2/k^2\simeq2Vk'^2$, so
\begin{equation}
\ell\simeq\ln\frac{16}{k'^2}\simeq\ln\frac{32V}{e},\qquad e\simeq32Ve^{-\ell}.
\label{eq:e}
\end{equation}
(In $e^{-\ell}$ the letter is the base of natural logarithms.) The relation $dJ/de=L$ now supplies $J$ without a separate expansion of $E$:
\begin{equation}
J-8V\xi\simeq\xi\int_0^e\ln\frac{32V}{y}\,dy
=\xi e\left(\ln\frac{32V}{e}+1\right)=32V\xi(\ell+1)e^{-\ell}.
\end{equation}
At the minimum the left side is $8V\xi t$. Therefore
\begin{equation}
t\simeq4(\ell+1)e^{-\ell}.
\label{eq:t}
\end{equation}
With $y=-(\ell+1)$ this reads $y\,e^y=-t/(4\mathrm e)$, where $\mathrm e$ is again the base of natural logarithms. Since $y<-1$, the lower Lambert branch applies:
\begin{equation}
\ell\simeq-1-W_{-1}\!\left(-\frac{t}{4\mathrm e}\right)
=\ln\frac1t+\ln\ln\frac1t+\ln4+o(1).
\label{eq:W}
\end{equation}
The last form follows from $\ell=\ln(1/t)+\ln4+\ln(\ell+1)$, by inserting the leading result in the last logarithm. The spacing diverges logarithmically as $t\to0^+$.

The physical cause is an exponentially weak repulsion. Without the cross term, the energy per wall is
\begin{equation}
J-eL\simeq8V\xi+32V\xi e^{-\ell}.
\end{equation}
The first part is the energy of an isolated wall; the second is the repulsion $U$. Including $-J_0$, the energy density relative to the locked state is
\begin{equation}
g=\frac{V}{\ell}\left(-8t+32e^{-\ell}\right).
\label{eq:g}
\end{equation}
Setting $dg/d\ell=0$ gives $8t=32(1+\ell)e^{-\ell}$, which is (\ref{eq:t}) again. Each wall gains an energy proportional to $t$, and walls enter until their repulsion balances that gain. At $\ell=10$ the finite-difference repulsion is $1.452\times10^{-3}V\xi$, against $1.453\times10^{-3}V\xi$ from the formula.

\section{Using the law}

For $t=0.1$, $0.01$ and $0.001$, the Lambert form gives $\ell=5.572$, $8.212$ and $10.759$; the exact values are $5.513$, $8.205$ and $10.758$. Relative to the exact spacing, the errors are about $1\%$, $0.1\%$ and below $0.01\%$. At larger $t$, solve (\ref{eq:exact}) numerically. At small $t$, use (\ref{eq:W}), which avoids the cancellation in $E/k-1$.

A bare logarithm is a poor substitute. The ratio $\ell/\ln(1/t)$ is $1.44$ at $t=10^{-4}$ and still $1.08$ at $t=10^{-30}$. Differentiating the logarithm of (\ref{eq:t}) gives
\begin{equation}
\frac{d\ln t}{d\ell}=\frac1{\ell+1}-1=-\frac{\ell}{\ell+1},
\qquad \frac{d\ell}{d\ln(1/t)}=1+\frac1\ell .
\end{equation}
If a local slope of $L$ against $\ln(1/t)$ is read as $\xi$, with $\xi$ held fixed, it is too large by the fraction $1/\ell$.

In the opposite limit, $t\gg1$, $k$ is small and both elliptic integrals tend to $\pi/2$. Then $k\simeq\pi/[2(1+t)]$ and $L\simeq\pi k\xi=\pi^2\xi/[2(1+t)]=2\pi/(pq_0)$. The phase advances almost uniformly at its preferred rate.

\section{Worked example in kelvin and nanometres}

Take $p=6$ and an order parameter of amplitude $\rho$. Gradient terms vary as $\rho^2$, so $\kappa\propto\rho^2$ and $q_0$ is constant; the sixth-order locking term gives $V\propto\rho^6$. If $\rho^2\propto T_i-T$, with locking neglected in setting the amplitude, then $q_c\propto\sqrt{V/\kappa}\propto T_i-T$. With $q_c=q_0$ at $T_c$,
\begin{equation}
1+t=\frac{T_i-T_c}{T_i-T},\qquad t=\frac{T-T_c}{T_i-T},\qquad \xi(T)=(1+t)\xi(T_c).
\end{equation}

The parameters are rough round values in the regime of Rb$_2$ZnCl$_4$, whose locked phase triples the lattice period: $T_i=300$ K, $T_c=190$ K, period $c=0.92$ nm. Let the misfit $\delta$ be the fractional departure of the modulation wave vector from $2\pi/(3c)$. Far from lock-in take $\delta=0.03$. Then
\begin{align}
q_0&=\frac{2\pi(0.03)}{3(0.92\ \mathrm{nm})}=0.0683\ \mathrm{nm}^{-1},\\
\xi(T_c)&=\frac{4}{6\pi(0.0683\ \mathrm{nm}^{-1})}=3.11\ \mathrm{nm}.
\end{align}
One kelvin above $T_c$, $t=1/109=0.00917$ and $\xi=3.14$ nm. The exact spacing is $L=26.0$ nm, and the shortest cell periodic in the order parameter is $6L=156$ nm. An atomic cell can be shorter. Two walls shift the phase by $2\pi/3$, which one lattice period of the tripled modulation makes up. About $2L=52$ nm is then enough, provided the number of lattice periods leaves remainder one on division by three (for a modulation wave vector below $2\pi/(3c)$). The mean gradient $2\pi/(6L)$ corresponds to $\delta=c/(2L)=0.018$.

At $10$, $0.1$ and $0.01$ K above $T_c$, $L=18.8$, $33.8$ and $41.5$ nm. The last tenfold approach to $T_c$ adds $7.7$ nm, consistent with $\xi\ln10\,(1+1/\ell)$. Even at $0.01$ K the spacing is less than three times its unlocked value of $15.3$ nm.

\section{What ends the logarithmic range}

The estimates below use $\xi(T_c)$ and $V=0.01$ J/cm$^3$. This energy and the scales introduced below are order-of-magnitude assumptions, not measurements.

\paragraph{Defects.} Let the polarization vary as $\cos3\phi$. A wall advances $3\phi$ by $\pi$, so successive domains have opposite polarization $\pm P$. A field $E_p$ then presses on a wall with $2PE_p$. For $P=0.1\ \mu$C/cm$^2$ and a pinning field of $0.001$ MV/cm, this is $2\times10^{-4}$ J/cm$^3$. The wall repulsion supplies the pressure $-dU/dL=32Ve^{-\ell}$. They are equal at
\begin{equation}
\ell=\ln\frac{32(0.01)}{2\times10^{-4}}=7.4,\qquad L\simeq23\ \mathrm{nm},
\end{equation}
which the ideal law places about $2$ K above $T_c$. Closer to $T_c$, defects can hold walls away from their equilibrium spacing. Doubling the pinning field lowers this $L$ by $\xi\ln2\simeq2$ nm.

\paragraph{Strain.} Suppose a wall prefers a transverse strain $\epsilon_w\,\mathrm{sech}^2(x/\xi)$, while continuity of the crystal demands one uniform transverse strain. Minimizing $\frac12C\langle(\bar\epsilon-\epsilon)^2\rangle$ over $\bar\epsilon$ leaves $\frac12C(\langle\epsilon^2\rangle-\langle\epsilon\rangle^2)$. The first part shifts the energy of each wall, if overlap is neglected. In the second, $\langle\epsilon\rangle=2\epsilon_w/\ell$, which adds $-\beta V/\ell^2$ to (\ref{eq:g}), with $\beta=2C\epsilon_w^2/V$. This attraction outlasts the exponential repulsion. At a first-order transition $g$ and its derivative with respect to $1/\ell$ both vanish:
\begin{equation}
-8t+32e^{-\ell}=\frac\beta\ell,\qquad 32\ell^2e^{-\ell}=\beta .
\end{equation}
For $C=20$ GPa and $\epsilon_w=10^{-4}$, $\beta=0.04$ and the large-$\ell$ root is $11.6$. Here $t$ is measured from the transition as shifted by the first part. The spacing jumps from $36$ nm to infinity about $0.04$ K below that shifted transition. The shift itself is upward: the first part adds $\frac12C\epsilon_w^2(4\xi/3)=\beta V\xi/3$ to the energy of each wall, which moves the threshold to $t=\beta/24$ on the original scale, about $0.2$ K above the original $T_c$.

\paragraph{Stray field.} Let the crystal have thickness $d\gg L$ along the polarization, relative permittivity $\varepsilon$, and no screening charge. The surface charge has harmonics $4P/(\pi n)$, $n$ odd, at wave number $n\pi/L$. Dividing each harmonic by $\varepsilon_0(1+\varepsilon)n\pi/L$ gives its potential. Summing the energy $\frac14\sigma_n\varphi_n$ over both faces, with $\sum_{\rm odd}n^{-3}=7\zeta(3)/8$, gives a volume energy
\begin{equation}
sL,\qquad s=\frac{7\zeta(3)P^2}{\pi^3\varepsilon_0(1+\varepsilon)d}.
\end{equation}
Adding this to (\ref{eq:g}) at $t=0$ and minimizing yields $32V(1+\ell)e^{-\ell}=s\xi\ell^2$. With $d=1$ mm and $\varepsilon=10$, $L=46$ nm instead of infinity. Free charge that screens the surfaces removes this limit.

\paragraph{Thermal wandering.} Tilting a wall costs $\gamma=\kappa\int\phi'^2dx=8V\xi=0.25$ mJ/m$^2$ if the gradient stiffness is isotropic and the bound charge on tilted walls is screened. Set $\omega=k_BT/(4\pi\gamma\xi^2)$ and $b=U''\xi^2/\gamma$, where $U''$ is the curvature of the repulsion. Summing harmonic wall modes up to wave number $1/\xi$, with phase difference $\alpha$ between neighbours, gives the gap variance
\begin{equation}
\sigma^2=\omega\xi^2\int_0^\pi\!\frac{d\alpha}{\pi}\,2(1-\cos\alpha)
\ln\!\left[1+\frac{1}{2b(1-\cos\alpha)}\right].
\end{equation}
For small $b$ this is $2\omega\xi^2\ln(1/b)$ plus a constant. Gaussian averaging multiplies the repulsion by $\exp(\sigma^2/2\xi^2)$, so self-consistently $b=4\exp(-\ell+\sigma^2/2\xi^2)$ and $b\propto e^{-\ell/(1+\omega)}$. The leading logarithm is multiplied by $1+\omega$, with $t$ measured from the shifted transition. Here $\omega=0.087$: wandering changes the slope by about $9\%$ in this approximation, but does not remove the divergence. The shift of the transition is not small. The harmonic free energy of an isolated wall, relative to the locked state, changes the threshold by $\frac\omega2\int_0^1\ln\frac{\sqrt{1+y}-1}{\sqrt{1+y}+1}\,dy\simeq-1.3\,\omega\simeq-0.11$ in $t$ at the cutoff $1/\xi$, about $14$ K downward. With half that cutoff it is $-0.04$, about $5$ K. Because it depends so strongly on the cutoff, $T_c$ must be taken from observation or from the simulation itself, not from the bare parameters. Without screening, bound charge resists tilts along the polar axis and makes the change smaller.

\paragraph{Amplitude.} Let $\eta$ be the relative amplitude change and $\psi$ the phase change in a wall's tail. For an amplitude condensation energy $f_A$, the quadratic energy is
\begin{equation}
\frac\kappa2(\eta'^2+\psi'^2)+4f_A\eta^2+\frac{Vp^2}{2}\psi^2-2\kappa q_0\eta\psi' .
\end{equation}
With $\xi_A^2=\kappa/(8f_A)$, solutions $e^{\lambda x}$ satisfy
\begin{equation}
(\lambda^2-\xi_A^{-2})(\lambda^2-\xi^{-2})+4q_0^2\lambda^2=0 .
\end{equation}
Tails are monotone when $|\xi_A^{-1}-\xi^{-1}|\ge2q_0$. For $f_A=1$ J/cm$^3$, $\xi_A=0.66$ nm, and the condition allows $q_0$ up to $0.60$ nm$^{-1}$, far above $0.068$ nm$^{-1}$. The coupled tail length is $3.09$ nm, against $3.11$ nm at fixed amplitude, and the linear response of the amplitude to the wall gives a dip of only about $1\%$ at the wall centre. Fixed amplitude is therefore a good approximation to the mean-field shape of the wall for these inputs. The continuum picture is near its limit, however: $\xi_A$ is shorter than the lattice period, $\xi$ is about one tripled period, and $k_BT/(f_A\xi_A^3)\simeq9$. Thermal fluctuations of the amplitude on the lattice scale therefore exceed this dip, and $\kappa$, $V$ and $f_A$ must be read as effective values that already include them. The threshold is more sensitive. Relaxation of the amplitude lowers the wall energy by about $1\%$, which moves the threshold by about $-0.01$ in $t$, or $1$ K downward. The spacing law remains useful if $t$ and $T_c$ are measured from this shifted transition.

For Rb$_2$ZnCl$_4$ the temperatures and the tripled period are realistic in rough size, but the energy, pinning and strain scales are not established here. With the values assumed, defects are the first of these effects to interrupt the logarithmic growth as the crystal is cooled. Thermal wandering does not interrupt it, but acts farther from the transition: in the harmonic approximation above it already widens the spacing by about $1$ nm at $10$ K above the shifted transition. A mean-field simulation of an ideal cell may use (\ref{eq:exact}) closer to its own transition. Comparison with a real crystal should allow for wandering and, within about $2$ K of the observed transition, for pinning and thermal history as well. The numerical output gives the remaining digits.

\section*{Numbers as computed}
\begin{verbatim}
Inputs: T_i = 300 K, T_c = 190 K, p = 6
Lattice period = 0.92 nm, far misfit = 0.03
Locking energy V = 0.01 J/cm3 at T_c
Amplitude condensation energy = 1.0 J/cm3
Polarization = 0.10 uC/cm2
Pinning field = 0.0010 MV/cm
Mean relative permittivity = 10
Crystal thickness = 1.0 mm
Elastic stiffness = 20 GPa
Wall strain = 1.0e-04
Preferred phase gradient q0 = 0.06830 rad/nm
Wall length xi at T_c = 3.107 nm
Phase stiffness kappa at T_c = 3.476e-12 J/m
Unlocked spacing 2pi/(p q0) = 15.33 nm
t = 1e-01: L/xi direct 5.5132, exact 5.5132, log law 5.5716
t = 1e-02: L/xi direct 8.2048, exact 8.2048, log law 8.2120
t = 1e-03: L/xi direct 10.7581, exact 10.7579, log law 10.7586
Repulsion at L = 10 xi: direct 1.4517e-03 V xi, formula 1.4528e-03 V xi
Slope dL/dln(1/t) at t = 1e-6: 1.0551 xi
t = 1e-04: L/xi = 13.254, L/(xi ln(1/t)) = 1.439, remainder 0.437
t = 1e-12: L/xi = 32.530, L/(xi ln(1/t)) = 1.177, remainder 0.193
t = 1e-30: L/xi = 74.792, L/(xi ln(1/t)) = 1.083, remainder 0.093
T-T_c = 50 K: t = 8.333e-01, xi = 5.697 nm, L = 15.60 nm, log law 16.75 nm, misfit 0.02948
T-T_c = 10 K: t = 1.000e-01, xi = 3.418 nm, L = 18.84 nm, log law 19.04 nm, misfit 0.02441
T-T_c = 1 K: t = 9.174e-03, xi = 3.136 nm, L = 26.03 nm, log law 26.05 nm, misfit 0.01767
T-T_c = 0.1 K: t = 9.099e-04, xi = 3.110 nm, L = 33.78 nm, log law 33.78 nm, misfit 0.01362
T-T_c = 0.01 K: t = 9.092e-05, xi = 3.107 nm, L = 41.50 nm, log law 41.50 nm, misfit 0.01108
Amplitude length = 0.659 nm
Amplitude dip at wall centre = 1.25 %
Monotone-tail limit on q0 = 0.598 rad/nm
Tail length with amplitude coupling = 3.094 nm
Wall stiffness gamma = 0.249 mJ/m2
Thermal parameter omega = 0.0870
Thermal factor on log slope = 1.0870
Thermal gap jitter near T_c + 1 K = 3.15 nm rms
Lattice pinning factor X/sinh X = 2.2e-13
Defect pinning pressure = 2.0e-04 J/cm3
Defect cut-off: L = 7.38 xi = 22.9 nm, T-T_c = 2.26 K
Strain jump: L = 11.58 xi = 36.0 nm, T-T_c = -43.4 mK
Stray-field limit at t = 0: L = 14.80 xi = 46.0 nm
Stray-field window: T-T_c = 2.61 mK
\end{verbatim}
